# Ehrenfest relations and the Prigogine–Defay ratio of a second-order ferroelectric: a program that tests the result

```python
"""
Result under test: for a ferroelectric with Gibbs function per reference volume
    g = g0(T,p) + a/2 (T - T0(p)) P^2 + b/4 P^4,   T0 linear in p, b constant,
both Ehrenfest quotients equal dT0/dp and the Prigogine-Defay ratio is one:
    dT0/dp = d_beta/d_alpha = T v d_alpha/d_c,
    d_c d_beta / (T v d_alpha^2) = 1.
T temperature, p pressure, P dipole moment per reference volume, v relative
volume, c heat capacity per reference volume at constant p and zero field,
alpha volume expansivity, beta isothermal compressibility; d_ means the
ferroelectric value minus the paraelectric value at the transition.
Jumps are found by numerical minimisation over P and finite differences of g.
All internal quantities are in SI units. Material parameters are round inputs.
"""
import math
from mpmath import mp, mpf
from scipy import constants
from scipy.integrate import dblquad

mp.dps = 50
GPA = mpf(10)**9
eps0 = mpf(constants.epsilon_0)

# Round model inputs
T_zero_pressure = mpf(450)
slope = mpf(-70) / GPA
curie_constant = mpf(10000)
T_reference = mpf(300)
P_reference = mpf("0.05")
p_work = mpf("0.5") * GPA
c_background = mpf("2e6")
alpha_background = mpf("3e-5")
beta_background = mpf("0.02") / GPA

a = 1 / (eps0 * curie_constant)
b = a * (T_zero_pressure - T_reference) / P_reference**2
T_work = T_zero_pressure + slope * p_work
step_T = mpf("1e-5")
step_p = step_T / abs(slope)
offset = mpf("1e-4")
depth = mpf(10)


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


def minimise(energy):
    """Golden-section minimum over non-negative polarization."""
    low, high = mpf(0), mpf("0.2")
    golden = (mp.sqrt(5) - 1) / 2
    left = high - golden * (high - low)
    right = low + golden * (high - low)
    e_left, e_right = energy(left), energy(right)
    for _ in range(130):
        if e_left < e_right:
            high, right, e_right = right, left, e_left
            left = high - golden * (high - low)
            e_left = energy(left)
        else:
            low, left, e_left = left, right, e_right
            right = low + golden * (high - low)
            e_right = energy(right)
    P = (low + high) / 2
    return P, energy(P)


def equilibrium(T, p, line_slope=slope, curvature=0, eta=0, sextic=0, field=0):
    """Equilibrium P and polarization part of g; lines meet at p_work."""
    x = p - p_work
    transition = T_work + line_slope * x + curvature * x**2 / 2
    quadratic = a * (T - transition)
    quartic = b * mp.exp(eta * x)

    def energy(P):
        return (quadratic * P**2 / 2 + quartic * P**4 / 4
                + sextic * P**6 / 6 - field * P)
    return minimise(energy)


def excess_function(**options):
    return lambda T, p: equilibrium(T, p, **options)[1]


def background(T, p):
    return (-c_background * T * (mp.log(T / T_zero_pressure) - 1)
            + p * (1 + alpha_background * (T - T_zero_pressure))
            - beta_background * p**2 / 2)


def derivatives(function, T, p):
    """First and second derivatives by central differences."""
    h, k = step_T, step_p
    f0 = function(T, p)
    fT1, fT2 = function(T + h, p), function(T - h, p)
    fp1, fp2 = function(T, p + k), function(T, p - k)
    mixed = (function(T + h, p + k) - function(T + h, p - k)
             - function(T - h, p + k) + function(T - h, p - k)) / (4 * h * k)
    return ((fT1 - fT2) / (2 * h), (fp1 - fp2) / (2 * k),
            (fT1 - 2 * f0 + fT2) / h**2, mixed,
            (fp1 - 2 * f0 + fp2) / k**2)


def transition_data(excess):
    """Jumps, Ehrenfest quotients and Prigogine-Defay ratio."""
    def responses(T):
        _, v, gTT, gTp, gpp = derivatives(
            lambda t, q: background(t, q) + excess(t, q), T, p_work)
        return -T * gTT, gTp / v, -gpp / v, v
    ordered = responses(T_work - offset)
    disordered = responses(T_work + offset)
    dc, dalpha, dbeta = [ordered[i] - disordered[i] for i in range(3)]
    v = (ordered[3] + disordered[3]) / 2
    ratio = dc * dbeta / (T_work * v * dalpha**2)
    return (dc, dalpha, dbeta, v, dbeta / dalpha,
            T_work * v * dalpha / dc, ratio)


def excess_ratio(excess):
    """Ratio of excess second derivatives well inside the ordered phase."""
    _, _, gTT, gTp, gpp = derivatives(excess, T_work - depth, p_work)
    return gTT * gpp / gTp**2, -(T_work - depth) * gTT


# Main transition, with jumps obtained from the minimised Gibbs function
plain = excess_function()
dc, dalpha, dbeta, volume, slope_beta, slope_c, defay = transition_data(plain)
half_stiffness = a**2 / (2 * b)
assert close(dc, T_work * half_stiffness, mpf("2e-6"))
assert close(volume * dalpha, slope * half_stiffness, mpf("2e-6"))
assert close(volume * dbeta, slope**2 * half_stiffness, mpf("2e-6"))
assert close(slope_beta, slope, mpf("3e-6"))
assert close(slope_c, slope, mpf("3e-6"))
assert close(defay, 1, mpf("5e-6"))

# Order parameter, excess energy, entropy and volume inside the phase
P_depth, g_depth = equilibrium(T_work - depth, p_work)
gT, gp, _, _, _ = derivatives(plain, T_work - depth, p_work)
s_depth, v_depth = -gT, gp
assert close(P_depth**2, a * depth / b, mpf("1e-12"))
assert close(g_depth, -a**2 * depth**2 / (4 * b), mpf("1e-12"))
assert close(s_depth, -a * P_depth**2 / 2, mpf("1e-10"))
assert close(v_depth, -a * slope * P_depth**2 / 2, mpf("1e-10"))
plain_ratio, plain_c = excess_ratio(plain)
assert close(plain_ratio, 1, mpf("1e-10"))

# Curie law, and polarization as far below T0 as in the reference state
small_field = mpf(1)
P_small = equilibrium(T_work + depth, p_work, field=small_field)[0]
susceptibility = P_small / (eps0 * small_field)
assert close(susceptibility, curie_constant / depth, mpf("1e-6"))
P_cold = equilibrium(T_work - (T_zero_pressure - T_reference), p_work)[0]
assert close(P_cold, P_reference, mpf("1e-12"))

# Sixth-order term: heat capacity changes, excess ratio does not
sextic = mpf("0.2") * b / P_reference**2
sextic_model = excess_function(sextic=sextic)
sextic_ratio, sextic_c = excess_ratio(sextic_model)
sextic_factor = sextic_c / plain_c
assert close(sextic_factor, 1 / mp.sqrt(1 + 4 * sextic * a * depth / b**2),
             mpf("1e-8"))
assert close(sextic_ratio, 1, mpf("1e-8"))

# Curved transition line and pressure-dependent quartic coefficient
curvature = mpf(10) / GPA**2
curved_model = excess_function(curvature=curvature)
curved_ratio = excess_ratio(curved_model)[0]
assert close(curved_ratio, 1 + depth * curvature / slope**2, mpf("1e-8"))
eta = mpf("0.1") / GPA
eta_model = excess_function(eta=eta)
eta_ratio = excess_ratio(eta_model)[0]
y = -eta * depth / slope
assert close(eta_ratio - 1, -y**2 / (2 * (1 + y)**2), mpf("1e-5"))
general_model = excess_function(curvature=curvature, eta=eta, sextic=sextic)
general_defay = transition_data(general_model)[-1]
assert close(general_defay, 1, mpf("5e-6"))

# Two uncoupled order parameters whose transition lines cross
second_slope = slope / 2
second_model = excess_function(line_slope=second_slope)
double = transition_data(lambda T, p: plain(T, p) + second_model(T, p))
double_prediction = (2 * (slope**2 + second_slope**2)
                     / (slope + second_slope)**2)
assert close(double[-1], double_prediction, mpf("5e-6"))
assert double[-1] > mpf("1.05")
assert abs(double[4] / double[5] - 1) > mpf("0.05")

# A bias field leaves polarization at the nominal transition
bias = mpf(10000)
P_bias = equilibrium(T_work, p_work, field=bias)[0]
assert close(P_bias, (bias / b)**(mpf(1) / 3), mpf("1e-12"))
smearing = b**(mpf(1) / 3) * bias**(mpf(2) / 3) / a

# Most singular Gaussian heat capacity of a uniaxial dipolar ferroelectric
eps_background = 10.0
cell_length = 1e-9
near, far = 1.0, 10.0
a_float, T_float = float(a), float(T_work)
dipolar = 1 / (constants.epsilon_0 * eps_background)
cutoff = math.pi / cell_length


def fluctuation_rise(correlation_length):
    gradient = a_float * T_float * correlation_length**2
    r_near, r_far = a_float * near / dipolar, a_float * far / dipolar
    stiffness = gradient * cutoff**2 / dipolar

    def integrand(x, cosine):
        common = stiffness * x**2 + cosine**2
        return x**2 * ((r_near + common)**-2 - (r_far + common)**-2)
    integral = dblquad(integrand, 0, 1, 0, 1, epsabs=1e-8, epsrel=1e-7)[0]
    prefactor = constants.k * T_float**2 * a_float**2
    rise = prefactor * cutoff**3 * integral / (4 * math.pi**2 * dipolar**2)
    log_law = (prefactor * math.log(far / near)
               / (32 * math.pi * gradient**1.5 * math.sqrt(dipolar)))
    assert abs(rise / log_law - 1) < 0.05  # finite cutoff correction
    return rise, log_law


rise_long, log_long = fluctuation_rise(0.5e-9)
rise_short, log_short = fluctuation_rise(0.3e-9)


def show(label, value, unit="", digits=6):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


show("T0 at zero pressure", T_zero_pressure, "K")
show("input slope dT0/dp", slope * GPA, "K/GPa")
show("Curie constant", curie_constant, "K")
show("reference temperature", T_reference, "K")
show("P at reference, p=0", P_reference * 100, "uC/cm2")
show("a", a, "J m/(C2 K)")
show("b", b, "J m5/C4")
show("working pressure", p_work / GPA, "GPa")
show("T0 at working pressure", T_work, "K")
show("relative volume v", volume)
show("background c", c_background / 1e6, "J/(cm3 K)")
show("background dv/dT", alpha_background, "1/K")
show("background -dv/dp", beta_background * GPA, "1/GPa")
show("jump of c", dc / 1e6, "J/(cm3 K)")
show("jump of alpha", dalpha, "1/K")
show("jump of beta", dbeta * GPA, "1/GPa")
show("slope from beta and alpha", slope_beta * GPA, "K/GPa", 7)
show("slope from alpha and c", slope_c * GPA, "K/GPa", 7)
show("Prigogine-Defay ratio", defay, "", 7)
show("its distance from one", abs(defay - 1), "", 2)
show("depth below T0", depth, "K")
show("P at this depth", P_depth * 100, "uC/cm2")
show("excess g at this depth", g_depth / 1e6, "J/cm3")
show("excess entropy", s_depth / 1e6, "J/(cm3 K)")
show("excess relative volume", v_depth)
show("excess ratio at depth", plain_ratio, "", 8)
show("susceptibility 10 K above T0", susceptibility)
show("sixth-order coefficient", sextic, "J m9/C6")
show("sextic/quartic excess c", sextic_factor)
show("excess ratio with sextic", sextic_ratio, "", 8)
show("assumed T0 curvature", curvature * GPA**2, "K/GPa2")
show("excess ratio, curved T0", curved_ratio)
show("assumed dln(b)/dp", eta * GPA, "1/GPa")
show("excess ratio, varying b", eta_ratio, "", 8)
show("Defay ratio, all three terms", general_defay, "", 7)
show("second order-parameter slope", second_slope * GPA, "K/GPa")
show("two parameters: beta/alpha slope", double[4] * GPA, "K/GPa")
show("two parameters: alpha/c slope", double[5] * GPA, "K/GPa")
show("two parameters: Defay ratio", double[-1])
show("bias field", bias / 1e5, "kV/cm")
show("P at T0 in bias field", P_bias * 100, "uC/cm2")
show("bias smearing scale", smearing, "K")
show("background permittivity", eps_background)
show("cell length for cutoff", cell_length * 1e9, "nm")
show("fluctuation near distance", near, "K")
show("fluctuation far distance", far, "K")
show("c rise/jump, xi0=0.5 nm", rise_long / float(dc), "", 4)
show("log law/jump, xi0=0.5 nm", log_long / float(dc), "", 4)
show("c rise/jump, xi0=0.3 nm", rise_short / float(dc), "", 4)
show("log law/jump, xi0=0.3 nm", log_short / float(dc), "", 4)
print("done: every assertion held")
```

It prints:

```
T0 at zero pressure: 450 K
input slope dT0/dp: -70 K/GPa
Curie constant: 10000 K
reference temperature: 300 K
P at reference, p=0: 5 uC/cm2
a: 1.12941e+07 J m/(C2 K)
b: 6.77645e+11 J m5/C4
working pressure: 0.5 GPa
T0 at working pressure: 415 K
relative volume v: 0.98895
background c: 2 J/(cm3 K)
background dv/dT: 3e-05 1/K
background -dv/dp: 0.02 1/GPa
jump of c: 0.0390587 J/(cm3 K)
jump of alpha: -6.66183e-06 1/K
jump of beta: 0.000466328 1/GPa
slope from beta and alpha: -70.00002 K/GPa
slope from alpha and c: -70.00002 K/GPa
Prigogine-Defay ratio: 1
its distance from one: 4e-08
depth below T0: 10 K
P at this depth: 1.29099 uC/cm2
excess g at this depth: -0.00470587 J/cm3
excess entropy: -0.000941174 J/(cm3 K)
excess relative volume: 6.58822e-05
excess ratio at depth: 1
susceptibility 10 K above T0: 1000
sixth-order coefficient: 5.42116e+13 J m9/C6
sextic/quartic excess c: 0.974355
excess ratio with sextic: 1
assumed T0 curvature: 10 K/GPa2
excess ratio, curved T0: 1.02041
assumed dln(b)/dp: 0.1 1/GPa
excess ratio, varying b: 0.99990081
Defay ratio, all three terms: 1
second order-parameter slope: -35 K/GPa
two parameters: beta/alpha slope: -58.3333 K/GPa
two parameters: alpha/c slope: -52.5 K/GPa
two parameters: Defay ratio: 1.11111
bias field: 0.1 kV/cm
P at T0 in bias field: 0.245282 uC/cm2
bias smearing scale: 0.36098 K
background permittivity: 10
cell length for cutoff: 1 nm
fluctuation near distance: 1 K
fluctuation far distance: 10 K
c rise/jump, xi0=0.5 nm: 0.04147
log law/jump, xi0=0.5 nm: 0.04172
c rise/jump, xi0=0.3 nm: 0.1901
log law/jump, xi0=0.3 nm: 0.1932
done: every assertion held
```
